# Half-depth and divergent mean depth of a classical inversion layer: verification in Python

```python
"""Classical Boltzmann inversion layer without depletion charge.

Result under test: n(x) = (N/a)/(1+x/a)^2 with a = 2 eps kT/(q^2 N).
Half the electrons lie within a, but the mean depth diverges as a*ln(cutoff).
N: sheet density; x: depth; F: field magnitude pulling electrons to the surface;
phi: electron energy rise / q. A finite film or a depletion field (sheet
density Nd of fixed charge beyond the electrons) makes the mean finite.
Internal units: nm, V, nm^-2, nm^-3.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Inputs: rough typical silicon values and chosen operating conditions
T = 300.0
EPS_R = 11.7
M_LONG, M_TRANS = 0.92, 0.19
N_CM2 = 2e11
FILM = 100.0
ACCEPTORS_CM3 = 1e14
INTRINSIC_CM3 = 1e10
T_HOT = 358.0

VT = const.k * T / const.e
Q = const.e / (EPS_R * const.epsilon_0) * 1e9      # q/eps in V nm
N = N_CM2 * 1e-14


def half_depth(sheet):
    return 2 * VT / (Q * sheet)


def integrate_layer(field0, density0, length, stop_at_zero_field=False):
    """Integrate Poisson-Boltzmann inward: phi, F, sheet density, first moment."""
    def rhs(x, y):
        density = density0 * np.exp(-y[0] / VT)
        return [y[1], -Q * density, density, x * density]

    def zero_field(x, y):
        return y[1]
    zero_field.terminal = True
    return solve_ivp(rhs, (0, length), [0, field0, 0, 0], method="DOP853",
                     rtol=1e-12, atol=[1e-14, 1e-17, 1e-17, 1e-15],
                     dense_output=True,
                     events=zero_field if stop_at_zero_field else None)


def numerical_film(sheet, length):
    """Find the surface density for which the field vanishes at the film back."""
    field0 = Q * sheet
    scale = field0**2 / (2 * VT * Q)
    span = 1e6 * half_depth(sheet)

    def solve(log_excess):
        return integrate_layer(field0, scale * (1 + np.exp(log_excess)), span, True)

    root = brentq(lambda g: np.log(solve(g).t[-1] / length),
                  np.log(1e-8), np.log(1e2), xtol=1e-10)
    return solve(root), scale * (1 + np.exp(root))


def numerical_median(solution, sheet):
    return brentq(lambda x: solution.sol(x)[2] - sheet / 2, 0, solution.t[-1])


def film_angle(sheet, length):
    ratio = length / half_depth(sheet)
    return brentq(lambda u: u * np.tan(u) - ratio, 1e-9, np.pi / 2 - 1e-12)


def film_mean(sheet, length):
    return -half_depth(sheet) * np.log(np.cos(film_angle(sheet, length)))


def film_median(sheet, length):
    u = film_angle(sheet, length)
    return length * (1 - np.arctan(np.tan(u) / 2) / u)


def depleted_mean(sheet, fixed):
    return half_depth(sheet) * np.log(1 + sheet / (2 * fixed))


def depleted_median(sheet, fixed):
    return (half_depth(sheet) * sheet / (2 * fixed)
            * np.log(1 + 2 * fixed / (2 * fixed + sheet)))


def cutoff_moment(sheet, cutoff):
    a_ = half_depth(sheet)
    return a_ * (np.log(1 + cutoff / a_) - cutoff / (cutoff + a_))


a = half_depth(N)
surface_density = N / a
surface_field = Q * N

# Half-space: density, enclosed fraction, potential and cutoff moment
half_space = integrate_layer(surface_field, surface_density, 1000 * a)
for s in (0.3, 1.0, 9.0, 99.0, 1000.0):
    phi, field, enclosed, moment = half_space.sol(s * a)
    assert np.isclose(np.exp(-phi / VT), 1 / (1 + s)**2, rtol=1e-4)
    assert np.isclose(enclosed / N, s / (1 + s), rtol=1e-6)
    assert np.isclose(phi, 2 * VT * np.log(1 + s), rtol=1e-5)
    assert np.isclose(moment / N, cutoff_moment(N, s * a), rtol=1e-5)

# Films: surface density is found from the back boundary condition
film_means = []
for s in (FILM / a, 30.0, 300.0, 3000.0):
    sol, density0 = numerical_film(N, s * a)
    mean = sol.y[3, -1] / sol.y[2, -1]
    film_means.append(mean)
    assert np.isclose(sol.y[2, -1], N, rtol=1e-8)
    assert np.isclose(mean, sol.y[0, -1] / surface_field, rtol=1e-6)
    assert np.isclose(mean, film_mean(N, s * a), rtol=1e-4)
    assert np.isclose(numerical_median(sol, N), film_median(N, s * a), rtol=1e-5)
    assert np.isclose(density0, surface_density / np.sin(film_angle(N, s * a))**2,
                      rtol=1e-6)
log_slope = (film_means[3] - film_means[2]) / np.log(10)
assert np.isclose(log_slope, a, rtol=5e-3)
assert np.isclose(film_means[3], a * np.log(2 * 3000 / np.pi), rtol=1e-3)

# The median of a very thick film scales inversely with sheet density
long_medians = []
for factor in (0.5, 1.0, 4.0):
    sheet = factor * N
    sol, _ = numerical_film(sheet, 3000 * half_depth(sheet))
    long_medians.append(numerical_median(sol, sheet) * factor)
assert np.allclose(long_medians, a, rtol=1e-3)

# Constant far field left by depletion charge lying beyond the electrons
fixed_charges = np.array([1e9, 1e10, 1e11, 1e12]) * 1e-14
for fixed in fixed_charges:
    far_field = Q * fixed
    total_field = Q * (N + fixed)
    density0 = (total_field**2 - far_field**2) / (2 * VT * Q)
    sol = integrate_layer(total_field, density0, 40 * VT / far_field)
    assert np.isclose(sol.y[1, -1], far_field, rtol=1e-5)
    assert np.isclose(sol.y[3, -1] / N, depleted_mean(N, fixed), rtol=1e-5)
    assert np.isclose(numerical_median(sol, N), depleted_median(N, fixed), rtol=1e-5)


def quantum_film(mass_factor):
    """Self-consistent Schrodinger-Poisson film, hard walls, Boltzmann filling."""
    cells = 400
    h = FILM / cells
    x = h * np.arange(1, cells)
    u = film_angle(N, FILM)
    energy = 2 * VT * np.log(np.cos(u * (1 - x / FILM)) / np.cos(u))
    kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
    # valley count, confinement mass, in-plane density-of-states mass
    valleys = [(2, M_LONG, M_TRANS), (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]
    for _ in range(200):
        density = np.zeros(cells - 1)
        for count, m_conf, m_plane in valleys:
            hop = kinetic / (m_conf * mass_factor * h**2)
            levels, psi = eigh_tridiagonal(2 * hop + energy,
                                           -hop * np.ones(cells - 2))
            density += count * m_plane * (psi**2 @ np.exp(-levels / VT))
        density *= N / (density.sum() * h)
        enclosed = (np.cumsum(density) - density / 2) * h
        field = np.concatenate(([Q * N], Q * (N - enclosed)))
        new_energy = cumulative_trapezoid(field, dx=h)
        change = np.max(np.abs(new_energy - energy))
        energy = energy + 0.25 * (new_energy - energy)
        if change < 1e-6:
            break
    assert change < 1e-6
    return (x * density).sum() * h / N, np.interp(N / 2, enclosed, x)


classical_mean, classical_median = film_mean(N, FILM), film_median(N, FILM)
quantum_mean, quantum_median = quantum_film(1.0)
_, heavy_median = quantum_film(4.0)
quantum_shift = quantum_median - classical_median
heavy_shift = heavy_median - classical_median
# Heavier confinement masses must bring the result towards the classical one
assert 0 < heavy_shift < 0.75 * quantum_shift

# Degeneracy: pressure relative to n kT at the surface, from Fermi integrals
m_dos = (M_LONG * M_TRANS**2)**(1 / 3) * const.m_e
band_density = 12 * (m_dos * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-27
filling = surface_density / band_density
fugacity = mp.findroot(lambda z: mp.re(-mp.polylog(1.5, -z)) - filling, filling)
pressure_excess = float(mp.re(-mp.polylog(2.5, -fugacity)) / filling - 1)
assert np.isclose(pressure_excess, filling / 2**2.5, rtol=0.02)


def thermal_wavelength(mass):
    return const.h / np.sqrt(2 * np.pi * mass * const.m_e * const.k * T) * 1e9


angle = film_angle(N, FILM)
back_density = surface_density / np.tan(angle)**2
residual_sheet = ACCEPTORS_CM3 * FILM * 1e-7
intrinsic_depth = a * (np.sqrt(surface_density * 1e21 / INTRINSIC_CM3) - 1)

print(f"Temperature: {T:.0f} K; kT/q = {VT*1e3:.2f} mV")
print(f"Relative permittivity (rough): {EPS_R}")
print(f"Masses (rough): {M_LONG}, {M_TRANS} m_e")
print(f"Sheet density N: {N_CM2:.1e} cm^-2")
print(f"Half-depth a: {a:.2f} nm")
print(f"Half-space surface density: {surface_density*1e21:.3e} cm^-3")
print(f"Surface field: {surface_field*10:.4f} MV/cm")
for s in (1, 9, 99):
    print(f"Numerical fraction within {s}a = {s*a:.1f} nm: "
          f"{half_space.sol(s*a)[2]/N:.4f}")
for cutoff in (1e2, 1e3, 1e4, 1e5):
    print(f"Half-space moment/N, cutoff {cutoff:.0f} nm: "
          f"{cutoff_moment(N, cutoff):.2f} nm")
print(f"Numerical growth of film mean per unit ln L: {log_slope:.2f} nm")
for length in (1e2, 1e3, 1e4):
    print(f"Film {length:.0f} nm: mean {film_mean(N, length):.2f} nm, "
          f"median {film_median(N, length):.2f} nm")
print(f"Film {FILM:.0f} nm: L/a = {FILM/a:.3f}, u = {angle:.4f} rad")
print(f"Film surface density: {surface_density/np.sin(angle)**2*1e21:.3e} cm^-3")
print(f"Film back density: {back_density*1e21:.3e} cm^-3")
print(f"Film potential rise: {classical_mean*surface_field*1e3:.1f} mV")
for fixed in fixed_charges:
    print(f"Half-space, Nd = {fixed*1e14:.0e} cm^-2: mean "
          f"{depleted_mean(N, fixed):.2f} nm, median {depleted_median(N, fixed):.2f} nm")
print(f"Quantum film: mean {quantum_mean:.2f} nm, median {quantum_median:.2f} nm")
print(f"Quantum shift of median: {quantum_shift:.2f} nm")
print(f"Same shift, confinement masses x4: {heavy_shift:.2f} nm")
print(f"Thermal wavelengths, heavy/light: {thermal_wavelength(M_LONG):.2f} / "
      f"{thermal_wavelength(M_TRANS):.2f} nm")
print(f"Effective band density: {band_density*1e21:.2e} cm^-3")
print(f"Degeneracy pressure excess at surface: {pressure_excess*100:.3f} %")
print(f"Residual acceptors (rough): {ACCEPTORS_CM3:.0e} cm^-3")
print(f"Their sheet density in film: {residual_sheet:.1e} cm^-2, "
      f"{residual_sheet/N_CM2*100:.2f} % of N")
print(f"Intrinsic density (rough): {INTRINSIC_CM3:.0e} cm^-3")
print(f"Depth where ideal tail meets it: {intrinsic_depth*1e-3:.1f} um")
print(f"Moment/N up to that depth: {cutoff_moment(N, intrinsic_depth):.1f} nm")
print(f"Half-depth a at {T_HOT:.0f} K: {a*T_HOT/T:.2f} nm")
for sheet_cm2 in (1e11, 1e12, 1e13):
    print(f"Half-depth a at N = {sheet_cm2:.0e} cm^-2: "
          f"{half_depth(sheet_cm2*1e-14):.3f} nm")
print("verified")
```

Running it gives:

```
Temperature: 300 K; kT/q = 25.85 mV
Relative permittivity (rough): 11.7
Masses (rough): 0.92, 0.19 m_e
Sheet density N: 2.0e+11 cm^-2
Half-depth a: 16.72 nm
Half-space surface density: 1.196e+17 cm^-3
Surface field: 0.0309 MV/cm
Numerical fraction within 1a = 16.7 nm: 0.5000
Numerical fraction within 9a = 150.4 nm: 0.9000
Numerical fraction within 99a = 1654.8 nm: 0.9900
Half-space moment/N, cutoff 100 nm: 18.16 nm
Half-space moment/N, cutoff 1000 nm: 52.23 nm
Half-space moment/N, cutoff 10000 nm: 90.22 nm
Half-space moment/N, cutoff 100000 nm: 128.66 nm
Numerical growth of film mean per unit ln L: 16.69 nm
Film 100 nm: mean 25.31 nm, median 14.97 nm
Film 1000 nm: mean 61.12 nm, median 16.69 nm
Film 10000 nm: mean 99.36 nm, median 16.72 nm
Film 100 nm: L/a = 5.982, u = 1.3490 rad
Film surface density: 1.257e+17 cm^-3
Film back density: 6.084e+15 cm^-3
Film potential rise: 78.3 mV
Half-space, Nd = 1e+09 cm^-2: mean 77.14 nm, median 16.47 nm
Half-space, Nd = 1e+10 cm^-2: mean 40.08 nm, median 14.54 nm
Half-space, Nd = 1e+11 cm^-2: mean 11.59 nm, median 6.78 nm
Half-space, Nd = 1e+12 cm^-2: mean 1.59 nm, median 1.08 nm
Quantum film: mean 26.70 nm, median 16.84 nm
Quantum shift of median: 1.88 nm
Same shift, confinement masses x4: 0.94 nm
Thermal wavelengths, heavy/light: 4.49 / 9.87 nm
Effective band density: 2.74e+19 cm^-3
Degeneracy pressure excess at surface: 0.077 %
Residual acceptors (rough): 1e+14 cm^-3
Their sheet density in film: 1.0e+09 cm^-2, 0.50 % of N
Intrinsic density (rough): 1e+10 cm^-3
Depth where ideal tail meets it: 57.8 um
Moment/N up to that depth: 119.5 nm
Half-depth a at 358 K: 19.95 nm
Half-depth a at N = 1e+11 cm^-2: 33.431 nm
Half-depth a at N = 1e+12 cm^-2: 3.343 nm
Half-depth a at N = 1e+13 cm^-2: 0.334 nm
verified
```
